# Comment on lowering switch resistance to reduce sampled thermal noise: verification in Python

```python
"""
Result under test: a capacitor C joined to a fixed voltage through a
resistive switch R at temperature T has, once settled, the voltage
variance k*T/C and charge variance k*T*C, whatever the value of R.
k: Boltzmann constant, e: elementary charge, h: Planck constant.
Spectral densities are one-sided (f > 0). Internal units are SI.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm

k, e, h = constants.k, constants.e, constants.h
T = 300.0
C = 10e-15
resistances = [100.0, 1e3, 1e4]
R_nominal = 1e3
band = 100e6
sample_rate = 1e9
track_time = 0.5e-9
kT = k * T
var_V = kT / C
sigma_V = np.sqrt(var_V)
sigma_N = np.sqrt(kT * C) / e


def density(f, R):
    """Johnson noise of R after the RC low-pass, in V^2/Hz."""
    return 4 * kT * R / (1 + (2 * np.pi * f * R * C) ** 2)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Classical stochastic model: n excess electrons on C, changing by one.
# Rates depend on the energy change and obey detailed balance.
# At 100 ohm and 1 kohm hbar times the rate exceeds kT, so the steps are
# not separate physical transfers with a definite energy change.
n = np.arange(-280, 281)
zero = len(n) // 2
charging = e**2 / (2 * C * kT)


def transfer_matrix(R):
    def rate(x):
        return kT / (e**2 * R) * x / np.expm1(x)
    up = rate(charging * (2 * n + 1))
    down = rate(charging * (1 - 2 * n))
    up[-1] = 0.0
    down[0] = 0.0
    W = np.diag(up[:-1], -1) + np.diag(down[1:], 1)
    W -= np.diag(up + down)
    return W, up, down


def stationary(W):
    A = W.copy()
    A[zero, :] = 1.0
    b = np.zeros(len(n))
    b[zero] = 1.0
    return np.linalg.solve(A, b)


print(f"Temperature: {T:.0f} K")
print(f"Capacitance: {C*1e15:.0f} fF")
print(f"Thermal voltage noise sqrt(kT/C): {sigma_V*1e3:.4f} mV rms")
print(f"Thermal charge noise sqrt(kTC)/e: {sigma_N:.2f} electrons rms")
print(f"Fixed band for comparison: {band/1e6:.0f} MHz")
print(f"Tracking time: {track_time*1e9:.1f} ns")

for R in resistances:
    corner = 1 / (2 * np.pi * R * C)
    # Total noise from the spectrum, frequency in units of the corner.
    total = quad(lambda u: density(u * corner, R) * corner,
                 0, np.inf, epsabs=0, epsrel=1e-9)[0]
    assert close(total, var_V, 1e-7)
    noise_bandwidth = total / density(0.0, R)
    assert close(noise_bandwidth, 1 / (4 * R * C), 1e-7)

    # Electron-transfer model: variance, ohmic drift and spectrum.
    W, up, down = transfer_matrix(R)
    p = stationary(W)
    mean = p @ n
    variance = p @ (n - mean) ** 2
    assert close(variance, kT * C / e**2, 1e-6)
    drift = up[zero + 40] - down[zero + 40]
    assert close(drift, -40 / (R * C), 1e-3)
    v = n * e / C
    for ratio in (0.2, 1.0, 3.0):
        f = ratio * corner
        A = 2j * np.pi * f * np.eye(len(n)) - W
        spectrum = 4 * np.real(v @ np.linalg.solve(A, v * p))
        assert close(spectrum, density(f, R), 2e-3)

    # Noise seen in a fixed band that does not move with R.
    in_band = quad(density, 0, band, args=(R,), epsabs=0)[0]
    formula = 2 * kT / (np.pi * C) * np.arctan(2 * np.pi * R * C * band)
    assert close(in_band, formula, 1e-8)
    assert close(in_band, 4 * kT * R * band, 0.01)

    # Sampling folds all aliases into the band up to half the rate.
    index = np.arange(-1000000, 1000001)
    for f in (0.1 * sample_rate, 0.4 * sample_rate):
        folded = density(f + index * sample_rate, R).sum()
        assert close(folded, 2 * kT / (C * sample_rate), 1e-3)

    settling = np.exp(-track_time / (R * C))
    print(f"-- Switch resistance: {R:.0f} ohm")
    print(f"   time constant RC: {R*C*1e12:.0f} ps")
    print(f"   low-frequency density: "
          f"{np.sqrt(density(0, R))*1e9:.3f} nV/sqrt(Hz)")
    print(f"   noise bandwidth: {noise_bandwidth/1e9:.2f} GHz")
    print(f"   integrated total noise: {np.sqrt(total)*1e3:.4f} mV rms")
    print(f"   electron-model noise: {np.sqrt(variance):.2f} electrons rms")
    print(f"   noise in the fixed band: {np.sqrt(in_band)*1e6:.1f} uV rms")
    print(f"   signal settling error (fraction): {settling:.2e}")

# Growth of the noise from a precisely known charge.
W, up, down = transfer_matrix(R_nominal)
elapsed = 0.5 * R_nominal * C
p_t = expm(W * elapsed)[:, zero]
var_t = p_t @ n**2 - (p_t @ n) ** 2
growth = var_t / (kT * C / e**2)
assert close(growth, 1 - np.exp(-2 * elapsed / (R_nominal * C)), 1e-3)
print(f"Variance / (kT/C) at 0.5 RC from known start: {growth:.4f}")

# Random trajectories while the switch resistance rises exponentially.
# Tolerance covers sampling scatter (0.7 %) and the finite time step.
rng = np.random.default_rng(7)
paths = 40000
tau = R_nominal * C
dt = 0.01 * tau
V_equilibrium = sigma_V * rng.standard_normal(paths)
V_known = np.zeros(paths)
for step in range(800):
    R_now = R_nominal * np.exp(step * dt / tau)
    kick = np.sqrt(2 * kT / R_now * dt) / C * rng.standard_normal(paths)
    V_equilibrium += -V_equilibrium * dt / (R_now * C) + kick
    V_known += -V_known * dt / (R_now * C) + kick
frozen = np.var(V_equilibrium) / var_V
frozen_known = np.var(V_known) / var_V
exposure = quad(lambda s: np.exp(-s), 0, 8)[0]
assert close(frozen, 1.0, 0.03)
assert close(frozen_known, 1 - np.exp(-2 * exposure), 0.03)
print(f"Opening switch, settled start, variance/(kT/C): {frozen:.3f}")
print(f"Opening switch, known start, variance/(kT/C): {frozen_known:.3f}")

C_large = 4 * C
print(f"Larger capacitor: {C_large*1e15:.0f} fF")
print(f"   its voltage noise: {np.sqrt(kT/C_large)*1e3:.4f} mV rms")
print(f"   its charge noise: {np.sqrt(kT*C_large)/e:.2f} electrons rms")

# Rough MOS switch: sizes of effects outside the ideal model.
# The step on C takes half the channel charge, which assumes that the
# gate falls much faster than RC; a slower fall gives a smaller step.
length, mobility, t_ox = 100e-9, 200e-4, 2.5e-9
overdrive, threshold = 0.5, 0.4
C_area = 3.9 * constants.epsilon_0 / t_ox
print(f"MOS switch: length {length*1e9:.0f} nm, "
      f"mobility {mobility*1e4:.0f} cm2/Vs, oxide {t_ox*1e9:.1f} nm")
print(f"   overdrive {overdrive:.1f} V, threshold {threshold:.1f} V")
for R in resistances:
    Q_channel = length**2 / (mobility * R)
    width = Q_channel / (length * C_area * overdrive)
    # Resistance from the channel current at a small drain bias.
    bias = 1e-3
    sheet = quad(lambda u: C_area * (overdrive - u), 0, bias, epsabs=0)[0]
    current = width * mobility * sheet / length
    assert close(bias / current, R, 2e-3)
    C_channel = Q_channel / overdrive
    print(f"   {R:.0f} ohm: width {width*1e6:.3f} um, "
          f"channel capacitance {C_channel*1e15:.2f} fF")
    print(f"      half channel charge {Q_channel/2/e:.0f} electrons, "
          f"step on C {Q_channel/2/C*1e3:.1f} mV")
    print(f"      channel thermal charge scale "
          f"{np.sqrt(kT*C_channel)/e:.1f} electrons rms")

leakage, hold = 10e-12, 10e-9
lost = leakage * hold / e
print(f"Leakage {leakage*1e12:.0f} pA for {hold*1e9:.0f} ns: "
      f"{lost:.2f} electrons, shot noise {np.sqrt(lost):.2f} electrons rms")
field = (overdrive + threshold) / t_ox
print(f"Oxide field, upper estimate: {field/1e8:.1f} MV/cm")
amplitude, f_signal = 0.5, 100e6
z = 2j * np.pi * f_signal * R_nominal * C
drop = amplitude * abs(z / (1 + z))
print(f"Signal {amplitude:.1f} V at {f_signal/1e6:.0f} MHz, "
      f"drop across 1 kohm switch: {drop*1e3:.2f} mV")
print(f"Thermal voltage kT/e: {kT/e*1e3:.2f} mV")
T_hot = 400.0
print(f"Charge noise at {T_hot:.0f} K: "
      f"{np.sqrt(k*T_hot*C)/e:.2f} electrons rms")

# Quantum corrections; integration runs over the logarithm of frequency.
cutoff = 10e12


def planck_part(s, R):
    f = np.exp(s)
    x = h * f / kT
    return f * density(f, R) * x / np.expm1(x)


def symmetric_excess(s, R):
    f = np.exp(s)
    x = h * f / kT
    return f * density(f, R) * (x / 2 / np.tanh(x / 2) - 1)


for R in (100.0, R_nominal):
    planck = quad(planck_part, np.log(1e3), np.log(100 * kT / h),
                  args=(R,), epsabs=0, epsrel=1e-8, limit=300)[0]
    excess = quad(symmetric_excess, np.log(1e8), np.log(cutoff),
                  args=(R,), epsabs=0, epsrel=1e-6, limit=300)[0]
    shift = planck / var_V - 1
    assert -0.1 < shift < 0 and 0 < excess / var_V < 0.02
    print(f"Quantum change of variance, {R:.0f} ohm: Planck only "
          f"{100*shift:.2f} %, symmetrised to {cutoff/1e12:.0f} THz "
          f"{100*excess/var_V:+.3f} %")

print("success")
```

Running it gives:

```
Temperature: 300 K
Capacitance: 10 fF
Thermal voltage noise sqrt(kT/C): 0.6436 mV rms
Thermal charge noise sqrt(kTC)/e: 40.17 electrons rms
Fixed band for comparison: 100 MHz
Tracking time: 0.5 ns
-- Switch resistance: 100 ohm
   time constant RC: 1 ps
   low-frequency density: 1.287 nV/sqrt(Hz)
   noise bandwidth: 250.00 GHz
   integrated total noise: 0.6436 mV rms
   electron-model noise: 40.17 electrons rms
   noise in the fixed band: 12.9 uV rms
   signal settling error (fraction): 7.12e-218
-- Switch resistance: 1000 ohm
   time constant RC: 10 ps
   low-frequency density: 4.070 nV/sqrt(Hz)
   noise bandwidth: 25.00 GHz
   integrated total noise: 0.6436 mV rms
   electron-model noise: 40.17 electrons rms
   noise in the fixed band: 40.7 uV rms
   signal settling error (fraction): 1.93e-22
-- Switch resistance: 10000 ohm
   time constant RC: 100 ps
   low-frequency density: 12.872 nV/sqrt(Hz)
   noise bandwidth: 2.50 GHz
   integrated total noise: 0.6436 mV rms
   electron-model noise: 40.17 electrons rms
   noise in the fixed band: 128.6 uV rms
   signal settling error (fraction): 6.74e-03
Variance / (kT/C) at 0.5 RC from known start: 0.6321
Opening switch, settled start, variance/(kT/C): 1.004
Opening switch, known start, variance/(kT/C): 0.863
Larger capacitor: 40 fF
   its voltage noise: 0.3218 mV rms
   its charge noise: 80.34 electrons rms
MOS switch: length 100 nm, mobility 200 cm2/Vs, oxide 2.5 nm
   overdrive 0.5 V, threshold 0.4 V
   100 ohm: width 7.240 um, channel capacitance 10.00 fF
      half channel charge 15604 electrons, step on C 250.0 mV
      channel thermal charge scale 40.2 electrons rms
   1000 ohm: width 0.724 um, channel capacitance 1.00 fF
      half channel charge 1560 electrons, step on C 25.0 mV
      channel thermal charge scale 12.7 electrons rms
   10000 ohm: width 0.072 um, channel capacitance 0.10 fF
      half channel charge 156 electrons, step on C 2.5 mV
      channel thermal charge scale 4.0 electrons rms
Leakage 10 pA for 10 ns: 0.62 electrons, shot noise 0.79 electrons rms
Oxide field, upper estimate: 3.6 MV/cm
Signal 0.5 V at 100 MHz, drop across 1 kohm switch: 3.14 mV
Thermal voltage kT/e: 25.85 mV
Charge noise at 400 K: 46.38 electrons rms
Quantum change of variance, 100 ohm: Planck only -4.00 %, symmetrised to 10 THz +0.208 %
Quantum change of variance, 1000 ohm: Planck only -0.59 %, symmetrised to 10 THz +0.021 %
success
```
